# The Bloch-Redfield tensor from the Born and Markov steps: a program that tests the result

```python
# Bloch-Redfield tensor from half-sided Fourier transforms of bath correlations.
# Result under test (hbar = 1, H = H_S + H_B + lam * sum_x A_x B_x):
#   d rho_ab/dt = -i w_ab rho_ab + lam^2 sum_cd R_abcd rho_cd
#   R_abcd = P_dbac + M_dbac - delta_bd sum_n P_annc - delta_ac sum_n M_dnnb
#   P_abcd = sum_xy A^x_ab A^y_cd G_xy(w_dc)
#   M_abcd = sum_xy A^y_ab A^x_cd conj(G_xy(w_ab))
#   G_xy(w) = int_0^inf dt exp(i w t) <B_x(t) B_y(0)>,  w_ab = E_a - E_b.
# All quantities are in Hartree atomic units unless a label says otherwise.
# Density matrices are flattened row by row: vec(X rho Y) = kron(X, Y^T) vec(rho).
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import linear_sum_assignment

PS = constants.physical_constants["atomic unit of time"][0] * 1e12
KELVIN = constants.physical_constants["hartree-kelvin relationship"][0]


def cfmt(z):
    return f"{z.real:.5e} {z.imag:+.5e}i"


def commutator_super(H):
    one = np.eye(len(H))
    return -1j * (np.kron(H, one) - np.kron(one, H.T))


def dissipator_super(J):
    one = np.eye(len(J))
    JJ = J.conj().T @ J
    return np.kron(J, J.conj()) - 0.5 * (np.kron(JJ, one) + np.kron(one, JJ.T))


def redfield_tensor(E, A, G):
    """G(w) returns the matrix G_xy(w)."""
    d = len(E)
    one = np.eye(d)
    K = np.zeros((len(A), len(A), d, d), complex)
    for i in range(d):
        for j in range(d):
            K[:, :, i, j] = G(E[i] - E[j])
    P = np.einsum("xab,ycd,xydc->abcd", A, A, K)
    M = np.einsum("yab,xcd,xyab->abcd", A, A, K.conj())
    return (np.einsum("dbac->abcd", P + M)
            - np.einsum("bd,ac->abcd", one, np.einsum("annc->ac", P))
            - np.einsum("ac,db->abcd", one, np.einsum("dnnb->db", M)))


# ---------------- three-level system and damped-mode bath ----------------
E = np.array([0.0, 0.010, 0.025])
d = 3
A = np.array([[[0, 1, 0.5], [1, 0, 0.8], [0.5, 0.8, 0]],
              [[0.5, 0.4j, 0], [-0.4j, 0, 0.6], [0, 0.6, -0.5]]], complex)
Omega, kappa, nbar = 0.012, 0.004, 0.05
u = np.array([3e-4, 2e-4 * np.exp(1j * np.pi / 3)])


def G_mode(w):
    up = np.outer(u, u.conj())
    return ((nbar + 1) * up / (kappa - 1j * (w - Omega))
            + nbar * up.conj() / (kappa - 1j * (w + Omega)))


R = redfield_tensor(E, A, G_mode)
R_mat = R.reshape(d * d, d * d)
free = np.diag((-1j * (E[:, None] - E[None, :])).ravel())
scale = np.abs(R).max()

# Oscillator states kept. The cutoff error of the correlations is of relative
# order nf*(nf-1)*nbar*(population of the last state but one), below 1e-6 here.
nf = 7
b = np.diag(np.sqrt(np.arange(1, nf)), 1).astype(complex)
bd = b.conj().T
B = np.array([x * b + np.conj(x) * bd for x in u])
weights = (nbar / (nbar + 1)) ** np.arange(nf)
rho_B = np.diag(weights / weights.sum()).astype(complex)
L_B = (commutator_super(Omega * bd @ b)
       + 2 * kappa * (nbar + 1) * dissipator_super(b)
       + 2 * kappa * nbar * dissipator_super(bd))
assert np.abs(L_B @ rho_B.ravel()).max() < 1e-14

# Half-sided transform by quadrature of the propagated correlation function.
dt, steps = 1.0, 6000
step_B = expm(L_B * dt)
X = np.array([(By @ rho_B).ravel() for By in B]).T
read = np.array([Bx.T.ravel() for Bx in B])
corr = np.empty((steps + 1, 2, 2), complex)
for k in range(steps + 1):
    corr[k] = read @ X
    X = step_B @ X
times = dt * np.arange(steps + 1)
G_error = 0.0
for w in (0.010, -0.015, 0.0):
    G_num = simpson(np.exp(1j * w * times)[:, None, None] * corr, x=times, axis=0)
    err = np.abs(G_num - G_mode(w)).max() / np.abs(G_mode(0.010)).max()
    G_error = max(G_error, err)
    if w == 0.010:
        G12_num = G_num[0, 1]
assert G_error < 1e-5, G_error

# Second-order kernel computed on the joint space, with no use of G or R.
one_S, one_B = np.eye(d), np.eye(nf)
H0 = np.kron(np.diag(E), one_B) + np.kron(one_S, Omega * bd @ b)
L0 = (commutator_super(H0)
      + 2 * kappa * (nbar + 1) * dissipator_super(np.kron(one_S, b))
      + 2 * kappa * nbar * dissipator_super(np.kron(one_S, bd)))
L_V = commutator_super(sum(np.kron(a, x) for a, x in zip(A, B)))
dim = (d * nf) ** 2
projector = np.einsum("ik,jl,mn,pq->imjnkplq", one_S, one_S, rho_B,
                      one_B).reshape(dim, dim)


def trace_bath(v):
    return np.einsum("imjm->ij", v.reshape(d, nf, d, nf))


R_direct = np.zeros((d, d, d, d), complex)
for c in range(d):
    for e in range(d):
        unit = np.zeros((d, d))
        unit[c, e] = 1
        source = L_V @ np.kron(unit, rho_B).ravel()
        assert np.abs(trace_bath(source)).max() < 1e-15
        # The projector term removes the null space; the source has no part in it.
        resolvent = L0 + 1j * (E[c] - E[e]) * np.eye(dim) - kappa * projector
        R_direct[:, :, c, e] = trace_bath(L_V @ -np.linalg.solve(resolvent, source))
tensor_error = np.abs(R_direct - R).max() / scale
assert tensor_error < 1e-5, tensor_error  # limited by the oscillator cutoff

assert np.abs(np.einsum("aacd->cd", R)).max() < 1e-12 * scale
assert np.abs(R.conj() - R.transpose(1, 0, 3, 2)).max() < 1e-12 * scale
for a in range(d):
    for c in range(d):
        if a != c:                       # golden-rule form against direct kernel
            g = G_mode(E[c] - E[a])
            rate = np.einsum("x,y,xy->", A[:, c, a], A[:, a, c], g + g.conj().T)
            assert abs(rate - R_direct[a, a, c, c]) < 1e-5 * scale

# Eigenvalues of the joint generator against those of the Redfield generator.
lams = (1.0, 0.5, 0.25)
eig_err = []
for lam in lams:
    ev = np.linalg.eigvals(L0 + lam * L_V)
    ev = ev[np.argsort(-ev.real)][:d * d]
    er = np.linalg.eigvals(free + lam**2 * R_mat)
    i, j = linear_sum_assignment(np.abs(ev[:, None] - er[None, :]))
    eig_err.append(np.abs(ev[i] - er[j]).max())
    if lam == 1.0:
        coh_joint = ev[np.argmin(np.abs(ev + 1j * E[1]))]
        coh_red = er[np.argmin(np.abs(er + 1j * E[1]))]
eig_ratio = eig_err[1] / eig_err[2]
assert 14 < eig_ratio < 18, eig_ratio    # fourth order: 16 in the limit

# Populations from the top level, at equal values of lam^2 t.
pop_err = []
for lam in lams:
    h = 1000 / lam**2
    U_joint = expm((L0 + lam * L_V) * h)
    U_red = expm((free + lam**2 * R_mat) * h)
    top = np.diag([0, 0, 1]).astype(complex)
    vj, vr = np.kron(top, rho_B).ravel(), top.ravel()
    worst = 0.0
    for k in range(1, 41):
        vj, vr = U_joint @ vj, U_red @ vr
        pj = np.diag(trace_bath(vj)).real
        pr = np.diag(vr.reshape(d, d)).real
        worst = max(worst, np.abs(pj - pr).max())
        if lam == 1.0 and k == 20:
            t_show, pj_show, pr_show = k * h, pj, pr
    pop_err.append(worst)
pop_ratio = pop_err[1] / pop_err[2]
assert 3.5 < pop_ratio < 4.5, pop_ratio  # second order: 4 in the limit

# ---------------- thermal Ohmic bath, one coupling operator ----------------
eta, w_cut, kT = 0.002, 0.020, 0.005
dw = 1e-4
grid = (np.arange(2000) + 0.5) * dw
J = eta * grid * np.exp(-grid**2 / (2 * w_cut**2))
t_th = np.arange(0, 1201) * 1.0
phase = np.outer(t_th, grid)
C_th = (np.cos(phase) @ (J / np.tanh(grid / (2 * kT)))
        - 1j * np.sin(phase) @ J) * dw / np.pi


def G_thermal(w):
    return np.array([[simpson(np.exp(1j * w * t_th) * C_th, x=t_th)]])


def spectrum(x):
    y = x / kT
    bose = 1.0 if abs(y) < 1e-12 else y / -np.expm1(-y)
    return 2 * eta * kT * np.exp(-x**2 / (2 * w_cut**2)) * bose


w0 = E[1]
G_w0 = G_thermal(w0)[0, 0]
pv = quad(spectrum, -0.2, 0.2, weight="cauchy", wvar=w0, limit=400,
          epsabs=1e-13, epsrel=1e-9)[0]
shift_pv = -pv / (2 * np.pi)
assert abs(2 * G_w0.real - spectrum(w0)) < 1e-5 * spectrum(w0)
assert abs(G_w0.imag - shift_pv) < 1e-4 * abs(G_w0)

R_th = redfield_tensor(E, A[:1], G_thermal)
W = np.einsum("aacc->ac", R_th).real
ratio_rates = W[1, 0] / W[0, 1]
boltz = np.exp(-w0 / kT)
assert abs(ratio_rates / boltz - 1) < 1e-4
gibbs = np.exp(-E / kT)
gibbs /= gibbs.sum()
assert np.abs(W @ gibbs).max() < 1e-5 * np.abs(W).max()

# Positivity: full tensor fails for an equal superposition, secular form does not.
gen = free + R_th.reshape(9, 9)
gap = (E[:, None] - E[None, :]).ravel()
gen_sec = np.where(np.abs(gap[:, None] - gap[None, :]) < 1e-10, gen, 0)
psi = np.full((d, d), 1 / 3, complex)
scan = np.arange(1, 601) * 1.0
U1, v = expm(gen), psi.ravel()
lowest = []
for _ in scan:
    v = U1 @ v
    rho = v.reshape(d, d)
    lowest.append(np.linalg.eigvalsh((rho + rho.conj().T) / 2)[0])
k_low = int(np.argmin(lowest))
assert lowest[k_low] < -1e-7


def choi_min(generator, t):
    S = expm(generator * t).reshape(d, d, d, d)
    C = S.transpose(0, 2, 1, 3).reshape(9, 9)
    return np.linalg.eigvalsh((C + C.conj().T) / 2)[0]


t_choi = scan[k_low]
choi_red, choi_sec = choi_min(gen, t_choi), choi_min(gen_sec, t_choi)
assert choi_red < -1e-7 and choi_sec > -1e-12
assert choi_min(gen_sec, 5000.0) > -1e-12

# ---------------- printed numbers ----------------
print("Level energies (hartree):", E)
print("A_1 rows (dimensionless):", A[0].real.tolist())
print("A_2 rows (dimensionless):", A[1].tolist())
print(f"Mode Omega, kappa (hartree): {Omega}, {kappa}; occupation n: {nbar}")
print(f"|u_1|, |u_2| (hartree): {abs(u[0]):.1e}, {abs(u[1]):.1e};"
      f" phase of u_2 (rad): {np.angle(u[1]):.5f}")
print(f"Bath memory time 1/kappa (a.u.): {1/kappa:.1f}")
print("G_11(0.010) (hartree):", cfmt(G_mode(w0)[0, 0]))
print("G_12(0.010) formula (hartree):", cfmt(G_mode(w0)[0, 1]))
print("G_12(0.010) quadrature (hartree):", cfmt(G12_num))
print("G_21(0.010) formula (hartree):", cfmt(G_mode(w0)[1, 0]))
print("G_22(0.010) (hartree):", cfmt(G_mode(w0)[1, 1]))
print(f"Largest relative error of G by quadrature, {nf} states: {G_error:.1e}")
print("Levels are numbered 0, 1, 2; R elements in hartree, lam = 1")
for idx in ((0, 0, 1, 1), (1, 1, 0, 0), (1, 0, 1, 0), (1, 0, 0, 1), (0, 0, 1, 0)):
    name = "".join(map(str, idx))
    print(f"R_{name} formula: {cfmt(R[idx])} | joint kernel: {cfmt(R_direct[idx])}")
print(f"Largest tensor error / largest element: {tensor_error:.1e}")
out = [-R[a, a, a, a].real for a in (1, 2)]
for a, r in zip((1, 2), out):
    print(f"Level {a} total loss rate (a.u.): {r:.5e}; lifetime (a.u.): {1/r:.1f}"
          f" = {PS/r:.4f} ps")
print("Coherence 1-0 eigenvalue, joint (hartree):", cfmt(coh_joint))
print("Coherence 1-0 eigenvalue, Redfield (hartree):", cfmt(coh_red))
print(f"Coherence 1-0 decay time, Redfield: {-PS/coh_red.real:.4f} ps;"
      f" joint: {-PS/coh_joint.real:.4f} ps")
for lam, e1, e2 in zip(lams, eig_err, pop_err):
    print(f"lam {lam}: max eigenvalue error (hartree) {e1:.3e};"
          f" max population error {e2:.3e}")
print(f"Error ratios, lam 0.5 to 0.25: eigenvalues {eig_ratio:.3f},"
      f" populations {pop_ratio:.3f}")
print(f"Populations at t = {t_show:.0f} a.u. = {t_show*PS:.4f} ps, start in level 2")
print("  joint:   ", np.round(pj_show, 5))
print("  Redfield:", np.round(pr_show, 5))
print(f"Ohmic bath: eta {eta}, cutoff {w_cut} hartree, kT {kT} hartree"
      f" = {kT*KELVIN:.1f} K")
print("Thermal G(0.010) by time quadrature (hartree):", cfmt(G_w0))
print(f"gamma(0.010)/2 (hartree): {spectrum(w0)/2:.5e};"
      f" principal value S (hartree): {shift_pv:.5e}")
print(f"Thermal rates 1->0, 0->1 (a.u.): {W[0,1]:.5e}, {W[1,0]:.5e}")
print(f"Rate ratio up/down: {ratio_rates:.6f}; exp(-w/kT): {boltz:.6f}")
print("Gibbs weights:", np.round(gibbs, 6))
print(f"Lowest eigenvalue of rho, Redfield, equal superposition:"
      f" {lowest[k_low]:.3e} at t = {scan[k_low]:.0f} a.u.")
print(f"Lowest Choi eigenvalue at that time: Redfield {choi_red:.3e},"
      f" secular {choi_sec:.3e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Level energies (hartree): [0.    0.01  0.025]
A_1 rows (dimensionless): [[0.0, 1.0, 0.5], [1.0, 0.0, 0.8], [0.5, 0.8, 0.0]]
A_2 rows (dimensionless): [[(0.5+0j), 0.4j, 0j], [(-0-0.4j), 0j, (0.6+0j)], [0j, (0.6+0j), (-0.5+0j)]]
Mode Omega, kappa (hartree): 0.012, 0.004; occupation n: 0.05
|u_1|, |u_2| (hartree): 3.0e-04, 2.0e-04; phase of u_2 (rad): 1.04720
Bath memory time 1/kappa (a.u.): 250.0
G_11(0.010) (hartree): 1.89360e-05 -9.25200e-06i
G_12(0.010) formula (hartree): 7.41725e-07 -1.39751e-05i
G_12(0.010) quadrature (hartree): 7.41727e-07 -1.39751e-05i
G_21(0.010) formula (hartree): 1.18823e-05 +7.80714e-06i
G_22(0.010) (hartree): 8.41600e-06 -4.11200e-06i
Largest relative error of G by quadrature, 7 states: 4.8e-07
Levels are numbered 0, 1, 2; R elements in hartree, lam = 1
R_0011 formula: 5.79909e-05 +0.00000e+00i | joint kernel: 5.79909e-05 -4.40189e-22i
R_1100 formula: 3.68054e-06 +0.00000e+00i | joint kernel: 3.68054e-06 +6.92412e-23i
R_1010 formula: -3.25780e-05 +1.55032e-05i | joint kernel: -3.25780e-05 +1.55032e-05i
R_1001 formula: 2.06061e-05 -3.41440e-07i | joint kernel: 2.06061e-05 -3.41445e-07i
R_0010 formula: -2.44494e-06 +3.94011e-06i | joint kernel: -2.44494e-06 +3.94011e-06i
Largest tensor error / largest element: 4.1e-07
Level 1 total loss rate (a.u.): 6.07403e-05; lifetime (a.u.): 16463.5 = 0.3982 ps
Level 2 total loss rate (a.u.): 3.49510e-05; lifetime (a.u.): 28611.5 = 0.6921 ps
Coherence 1-0 eigenvalue, joint (hartree): -3.26343e-05 -9.98435e-03i
Coherence 1-0 eigenvalue, Redfield (hartree): -3.25772e-05 -9.98451e-03i
Coherence 1-0 decay time, Redfield: 0.7425 ps; joint: 0.7412 ps
lam 1.0: max eigenvalue error (hartree) 1.750e-07; max population error 4.036e-03
lam 0.5: max eigenvalue error (hartree) 1.086e-08; max population error 1.031e-03
lam 0.25: max eigenvalue error (hartree) 6.772e-10; max population error 2.592e-04
Error ratios, lam 0.5 to 0.25: eigenvalues 16.043, populations 3.978
Populations at t = 20000 a.u. = 0.4838 ps, start in level 2
  joint:    [0.22632 0.26608 0.5076 ]
  Redfield: [0.22491 0.27001 0.50508]
Ohmic bath: eta 0.002, cutoff 0.02 hartree, kT 0.005 hartree = 1578.9 K
Thermal G(0.010) by time quadrature (hartree): 2.04125e-05 -1.17415e-05i
gamma(0.010)/2 (hartree): 2.04125e-05; principal value S (hartree): -1.17415e-05
Thermal rates 1->0, 0->1 (a.u.): 4.08249e-05, 5.52505e-06
Rate ratio up/down: 0.135335; exp(-w/kT): 0.135335
Gibbs weights: [0.875601 0.1185   0.0059  ]
Lowest eigenvalue of rho, Redfield, equal superposition: -4.839e-05 at t = 50 a.u.
Lowest Choi eigenvalue at that time: Redfield -6.735e-04, secular 1.413e-07
ALL CHECKS PASSED
```
